# The Pitzer-Gwinn hindered rotor: derivation, limits and measured error: test program

```python
# Result under test: the Pitzer-Gwinn partition function of a hindered rotor,
#   Q_PG = (1/n) sqrt(pi kT/B) exp(-v) I0(v) * (x/2)/sinh(x/2),
# its two limits, and its leading errors against exact Mathieu level sums.
# H = -B d^2/dphi^2 + (V0/2)(1 - cos(n phi)), energies from the potential minimum,
# B = hbar^2/(2 I), v = V0/(2 kT), x = n sqrt(V0 B)/kT, symmetry number n.
# Energies are in cm^-1 and temperatures in K; some tests use units with kT = 1.
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ive, logsumexp, mathieu_a, mathieu_b

K_CM = constants.k / (constants.h * constants.c * 100.0)
R_GAS = constants.R


def block_levels(s, n, B, V0, size=60):
    """Levels whose plane waves exp(i m phi) have m = s modulo n."""
    m = n * np.arange(-size, size + 1) + s
    diagonal = B * m.astype(float)**2 + V0 / 2
    coupling = np.full(len(m) - 1, -V0 / 4)
    return eigh_tridiagonal(diagonal, coupling, eigvals_only=True)


def all_levels(n, B, V0):
    return np.sort(np.concatenate([block_levels(s, n, B, V0) for s in range(n)]))


def log_exact(levels, n, kT):
    return logsumexp(-levels / kT) - np.log(n)


def reduced(n, B, V0, kT):
    return V0 / (2 * kT), n * np.sqrt(V0 * B) / kT


def log_classical(n, B, V0, kT):
    return 0.5 * np.log(np.pi * kT / B) - np.log(n) + np.log(ive(0, V0 / (2 * kT)))


def log_harmonic(x):
    return -x / 2 - np.log(-np.expm1(-x))


def log_pg(n, B, V0, kT):
    x = reduced(n, B, V0, kT)[1]
    quantum = np.log(x) + log_harmonic(x) if x > 0 else 0.0
    return log_classical(n, B, V0, kT) + quantum


def weak_quantum_law(n, B, V0, kT):
    v, x = reduced(n, B, V0, kT)
    return -x**2 / 24 * (1 - ive(1, v) / ive(0, v))


def high_barrier_law(n, B, V0, kT):
    x = reduced(n, B, V0, kT)[1]
    return kT / (4 * V0) * (1 - (x / 2 / np.tanh(x / 2))**2)


def pg_energy_and_heat(n, B, V0, kT):
    """U/kT and C/k from the closed formulas."""
    v, x = reduced(n, B, V0, kT)
    r = ive(1, v) / ive(0, v)
    energy = -0.5 + v * (1 - r) + x / 2 / np.tanh(x / 2)
    heat = -0.5 + v**2 * (1 - r**2) - v * r + (x / 2 / np.sinh(x / 2))**2
    return energy, heat


def exact_energy_and_heat(levels, kT):
    weights = np.exp(-(levels - levels[0]) / kT)
    weights /= weights.sum()
    mean = weights @ levels
    return mean / kT, weights @ (levels - mean)**2 / kT**2


def percent(log_ratio):
    return 100 * np.expm1(log_ratio)


n, B, V0 = 3, 10.0, 1000.0
hw = n * np.sqrt(V0 * B)
levels = all_levels(n, B, V0)
a_block = block_levels(0, n, B, V0)
e_block = block_levels(1, n, B, V0)
q = V0 / (n**2 * B)

# Classical factor and mean cosine from direct phase-space quadrature (hbar = 1).
kT300 = K_CM * 300
phi = np.linspace(0, 2 * np.pi, 400, endpoint=False)
p = np.linspace(-40, 40, 1601)
boltz_phi = np.exp(-V0 / 2 * (1 - np.cos(n * phi)) / kT300)
boltz = np.exp(-B * p[:, None]**2 / kT300) * boltz_phi[None, :]
q_phase = boltz.sum() * (p[1] - p[0]) * (phi[1] - phi[0]) / (2 * np.pi * n)
assert abs(q_phase / np.exp(log_classical(n, B, V0, kT300)) - 1) < 1e-10
v300 = V0 / (2 * kT300)
mean_cos = (boltz_phi * np.cos(n * phi)).sum() / boltz_phi.sum()
assert abs(mean_cos - ive(1, v300) / ive(0, v300)) < 1e-10

# Harmonic partition function from an explicit level sum.
x300 = hw / kT300
ho_sum = np.exp(-x300 * (np.arange(200) + 0.5)).sum()
assert abs(ho_sum * 2 * np.sinh(x300 / 2) - 1) < 1e-12

# A levels against library Mathieu characteristic values.
a_values = 4 * (a_block[:5] - V0 / 2) / (n**2 * B)
library = [mathieu_a(0, q), mathieu_b(2, q), mathieu_a(2, q),
           mathieu_b(4, q), mathieu_a(4, q)]
assert np.max(np.abs(a_values - np.array(library))) < 1e-6


# E levels: the trace of the one-period propagator must be 2 cos(2 pi/3).
def mathieu_trace(a):
    def rhs(z, y):
        w = 2 * q * np.cos(2 * z) - a
        return [y[1], w * y[0], y[3], w * y[2]]
    end = solve_ivp(rhs, (0, np.pi), [1, 0, 0, 1], method="DOP853",
                    rtol=1e-12, atol=1e-12).y[:, -1]
    return end[0] + end[3]


for energy in e_block[:4]:
    trace = mathieu_trace(4 * (energy - V0 / 2) / (n**2 * B))
    assert abs(trace - 2 * np.cos(2 * np.pi / 3)) < 1e-3

# Dividing the full sum by n agrees with the A-block sum at 100 K.
kT100 = K_CM * 100
block_difference = np.exp(logsumexp(-a_block / kT100)
                          - log_exact(levels, n, kT100)) - 1
assert abs(block_difference) < 1e-3

# Free limit, including the exponentially small quantum remainder.
free = all_levels(n, 1.0, 0.0)
remainder = np.expm1(log_exact(free, n, 0.5) - log_pg(n, 1.0, 0.0, 0.5))
assert abs(remainder / (2 * np.exp(-np.pi**2 * 0.5)) - 1) < 1e-5
assert abs(log_exact(free, n, 5.0) - log_pg(n, 1.0, 0.0, 5.0)) < 1e-10
assert abs(log_pg(n, 1.0, 1e-7, 5.0) - log_pg(n, 1.0, 0.0, 5.0)) < 1e-6

# High-barrier limit at fixed x = 3 and kT = 1, with its error law.
barrier_dev = []
for barrier in (100.0, 400.0):
    b = 9.0 / (n**2 * barrier)
    exact = log_exact(all_levels(n, b, barrier), n, 1.0)
    assert abs(exact - log_harmonic(3.0)) < 2 / barrier
    excess = log_pg(n, b, barrier, 1.0) - log_harmonic(3.0)
    assert abs(excess * 4 * barrier - 1) < 2 / barrier
    error = log_pg(n, b, barrier, 1.0) - exact
    barrier_dev.append(abs(error / high_barrier_law(n, b, barrier, 1.0) - 1))
assert barrier_dev[1] < 0.01 and barrier_dev[1] < barrier_dev[0] / 3

# Weak quantum effects at fixed v = 1 and kT = 1, with shrinking B.
weak_dev = []
for b in (0.01, 0.0025):
    error = log_pg(n, b, 2.0, 1.0) - log_exact(all_levels(n, b, 2.0), n, 1.0)
    weak_dev.append(abs(error / weak_quantum_law(n, b, 2.0, 1.0) - 1))
assert weak_dev[1] < 0.02 and weak_dev[1] < weak_dev[0] / 3

# Quartic shift of the lowest levels, -(2k^2+2k+1) in units of n^2 B/16.
high = block_levels(0, n, B, 1e5)
for k in range(3):
    shift = high[k] - n * np.sqrt(1e5 * B) * (k + 0.5)
    assert abs(shift / (-n**2 * B * (2 * k**2 + 2 * k + 1) / 16) - 1) < 0.03

# Failure at T -> 0 for a fixed barrier, with kT far below the splitting.
E0 = a_block[0]
splitting = e_block[0] - a_block[0]
assert splitting > 0 and E0 < hw / 2
kT_cold = splitting / 20
cold = log_pg(n, B, V0, kT_cold) - log_exact(levels, n, kT_cold)
assert abs(cold - (np.log(n) - (hw / 2 - E0) / kT_cold)) < 1e-4
assert cold < -100

# Closed thermodynamic formulas against finite differences in beta (relative step h).
h = 1e-3
lo, mid, up = [log_pg(n, B, V0, kT300 / (1 + d)) for d in (-h, 0, h)]
energy300, heat300 = pg_energy_and_heat(n, B, V0, kT300)
assert abs(-(up - lo) / (2 * h) - energy300) < 1e-5
assert abs((up - 2 * mid + lo) / h**2 - heat300) < 1e-5


# Temperature at which Pitzer-Gwinn and classical errors in ln Q have equal size.
def error_balance(T):
    kT = K_CM * T
    return (log_pg(n, B, V0, kT) + log_classical(n, B, V0, kT)
            - 2 * log_exact(levels, n, kT))


T_equal = brentq(error_balance, 300, 1000)
v_equal = brentq(lambda v: ive(1, v) / ive(0, v) - 0.5, 0.1, 5)
T_predicted = V0 / (2 * v_equal * K_CM)
assert abs(T_equal / T_predicted - 1) < 0.10

print(f"n = {n}, B = {B:.1f} cm^-1, V0 = {V0:.1f} cm^-1")
print(f"k = {K_CM:.6f} cm^-1/K, hbar*omega = {hw:.3f} cm^-1")
print(f"Mathieu |q| = {q:.4f}")
print(f"E0 exact = {E0:.4f} cm^-1, harmonic = {hw/2:.4f} cm^-1")
print(f"E0 with quartic shift = {hw/2 - n**2*B/16:.4f} cm^-1")
print(f"ground tunnelling splitting = {splitting:.6f} cm^-1")
print(f"A-block sum / (full sum/3) - 1 at 100 K = {block_difference:.2e}")

temperatures = (100, 200, 300, 500, 1000)
print("T/K   v       x       exp(-v)I0  quantum factor")
for T in temperatures:
    v, x = reduced(n, B, V0, K_CM * T)
    print(f"{T:4d}  {v:.4f}  {x:.4f}  {ive(0, v):.5f}    {x/2/np.sinh(x/2):.5f}")

print("T/K   Q exact   Q PG      Q class   Q harm")
errors = []
for T in temperatures:
    kT = K_CM * T
    logs = np.array([log_exact(levels, n, kT), log_pg(n, B, V0, kT),
                     log_classical(n, B, V0, kT), log_harmonic(hw / kT)])
    errors.append(logs[1:] - logs[0])
    print(f"{T:4d}  " + "  ".join(f"{value:.6f}" for value in np.exp(logs)))
    assert abs(errors[-1][0]) < abs(errors[-1][2])
    assert (abs(errors[-1][0]) < abs(errors[-1][1])) == (T < T_equal)

print("Errors in %: PG, classical, harmonic; PG laws: weak, barrier")
for T, err in zip(temperatures, errors):
    kT = K_CM * T
    laws = [weak_quantum_law(n, B, V0, kT), high_barrier_law(n, B, V0, kT)]
    row = [percent(value) for value in list(err) + laws]
    print(f"{T:4d}  " + "  ".join(f"{value:8.3f}" for value in row))

print("T/K  A_PG-A (J/mol); S exact, PG; C exact, PG (J/mol/K)")
for T, err in zip(temperatures, errors):
    kT = K_CM * T
    u_ex, c_ex = exact_energy_and_heat(levels, kT)
    u_pg, c_pg = pg_energy_and_heat(n, B, V0, kT)
    s_ex = R_GAS * (log_exact(levels, n, kT) + u_ex)
    s_pg = R_GAS * (log_pg(n, B, V0, kT) + u_pg)
    print(f"{T:4d}  {-R_GAS*T*err[0]:7.2f}  {s_ex:.4f}  {s_pg:.4f}"
          f"  {R_GAS*c_ex:.4f}  {R_GAS*c_pg:.4f}")

print("Barrier scan at 300 K: V0/cm^-1, PG error/%")
for barrier in (50.0, 200.0, 700.0, 2000.0, 5000.0, 20000.0):
    error = (log_pg(n, B, barrier, kT300)
             - log_exact(all_levels(n, B, barrier), n, kT300))
    print(f"{barrier:8.0f}  {percent(error):8.3f}")

kT10 = K_CM * 10
ratio10 = np.exp(log_pg(n, B, V0, kT10) - log_exact(levels, n, kT10))
print(f"Q_PG/Q_exact at 10 K = {ratio10:.4f}")
print(f"I1/I0 = 1/2 at v = {v_equal:.4f}, V0/kT = {2*v_equal:.4f}")
print(f"equal PG and classical errors in ln Q: T = {T_equal:.1f} K")
print(f"predicted from I1/I0 = 1/2: T = {T_predicted:.1f} K")
print(f"weak-law relative deviations: {weak_dev[0]:.5f}, {weak_dev[1]:.5f}")
print(f"barrier-law relative deviations: {barrier_dev[0]:.5f}, {barrier_dev[1]:.5f}")
print("no test failed")
```

Running it gives:

```
n = 3, B = 10.0 cm^-1, V0 = 1000.0 cm^-1
k = 0.695035 cm^-1/K, hbar*omega = 300.000 cm^-1
Mathieu |q| = 11.1111
E0 exact = 144.1326 cm^-1, harmonic = 150.0000 cm^-1
E0 with quartic shift = 144.3750 cm^-1
ground tunnelling splitting = 0.003955 cm^-1
A-block sum / (full sum/3) - 1 at 100 K = 1.77e-05
T/K   v       x       exp(-v)I0  quantum factor
 100  7.1939  4.3163  0.15157    0.50544
 200  3.5969  2.1582  0.21945    0.82940
 300  2.3980  1.4388  0.27676    0.91868
 500  1.4388  0.8633  0.37681    0.96961
1000  0.7194  0.4316  0.55213    0.99228
T/K   Q exact   Q PG      Q class   Q harm
 100  0.128175  0.119324  0.236079  0.117100
 200  0.414369  0.400933  0.483400  0.384309
 300  0.701438  0.685945  0.746660  0.638518
 500  1.289491  1.272510  1.312392  1.123189
1000  2.712526  2.698572  2.719569  2.298895
Errors in %: PG, classical, harmonic; PG laws: weak, barrier
 100    -6.905    84.185    -8.640    -5.463    -6.573
 200    -3.242    16.659    -7.254    -2.944    -2.919
 300    -2.209     6.447    -8.970    -2.104    -1.867
 500    -1.317     1.776   -12.897    -1.294    -1.093
1000    -0.514     0.260   -15.249    -0.512    -0.541
T/K  A_PG-A (J/mol); S exact, PG; C exact, PG (J/mol/K)
 100    59.49  0.8126  0.9248  2.6655  2.5034
 200    54.81  4.1625  4.1650  6.9374  6.8401
 300    55.71  7.3373  7.3263  8.4824  8.5090
 500    55.11  11.6715  11.6878  8.0733  8.1227
1000    42.88  16.4740  16.4979  5.8334  5.8166
Barrier scan at 300 K: V0/cm^-1, PG error/%
      50    -0.405
     200    -1.325
     700    -2.241
    2000    -2.079
    5000    -2.155
   20000    -2.446
Q_PG/Q_exact at 10 K = 0.4308
I1/I0 = 1/2 at v = 1.1593, V0/kT = 2.3186
equal PG and classical errors in ln Q: T = 607.3 K
predicted from I1/I0 = 1/2: T = 620.5 K
weak-law relative deviations: 0.00418, 0.00105
barrier-law relative deviations: 0.00557, 0.00137
no test failed
```
